\section*{Telling Two Overlapping Defects Apart in Bias-Temperature Recovery Steps}

\section{What symmetry fixes}

Shift every recovery step height $d$ by the same voltage, and multiply every emission time $t$ by the same factor. Neither change can affect whether the steps come from one defect or two. The answer can therefore depend only on quantities that survive both changes.

The setting is a small transistor that is stressed and then allowed to recover, many times over. A defect charged during stress emits its charge at time $t$ after the stress ends, and the threshold voltage then moves by a step of height $d$. In the model used here, $t$ is exponentially distributed with mean $\tau_k$ for defect $k$, and $d$ is Gaussian with mean $d_k$. The standard deviation $\sigma$ is measurement noise, taken as known and common to all steps. For two defects contributing fractions $w_1$ and $w_2=1-w_1$ of the steps, the dimensionless invariants are $w_2$, the number of steps $N$, and
\begin{equation}
\delta=\frac{d_2-d_1}{\sigma},\qquad
\varepsilon=\frac{\tau_2-\tau_1}{\bar\tau},\qquad
\bar\tau=w_1\tau_1+w_2\tau_2 .
\end{equation}

Symmetry says more when the separations are small. Let $K$ be the mean log-likelihood gained per step by describing the data with the true pair instead of the best single cluster. The single cluster can absorb the mean height and mean time, so the first trace of the pair is the spread about those means. This spread is proportional to $v=w_1w_2$ and quadratic in the separations. Since $K$ is zero and minimal when the two descriptions agree, it is quadratic in that spread, hence quartic in the separations. Reflecting a Gaussian about its centre changes the sign of $\delta$ alone, so odd powers of $\delta$ are forbidden:
\begin{equation}
K\simeq v^2\left(A\delta^4+B\delta^2\varepsilon^2+C\varepsilon^4\right).
\label{form}
\end{equation}
Three numbers remain to be calculated. First the data must be clustered, and the obvious scheme fails in several places.

\section{Gaussian clouds in logarithmic time}

Emission times are conveniently plotted as $u=\ln t$, and the naive scheme fits Gaussian clouds in the $(u,d)$ plane. With $\theta=\ln\tau$ and $dt=e^u\,du$, the exponential law becomes
\begin{equation}
p(u)=\frac{1}{\tau}e^{-t/\tau}\,e^{u}
=\exp\!\left(u-\theta-e^{u-\theta}\right).
\label{logdensity}
\end{equation}
Put $x=t/\tau$. The moments of $\ln x$ are derivatives of $\Gamma(s)=\int_0^\infty x^{s-1}e^{-x}dx$ at $s=1$. The mean is $\Gamma'(1)=-\gamma=-0.577$. The second moment is $\Gamma''(1)=\gamma^2+\pi^2/6$, so the variance is $\pi^2/6=1.645$.

Two errors follow from using a Gaussian. Its centre gives $e^{-\gamma}\tau=0.56\,\tau$ instead of $\tau$. Worse, the density has a long tail towards early times, which a second Gaussian can fit. For 346 points placed at the quantiles of one exponential defect, a second Gaussian in $u$ raises twice the log-likelihood by 52. The Bayesian information criterion charges $3\ln 346=17.5$ for the additional weight, mean and variance. It would thus accept a second defect that does not exist. The cure is to keep logarithmic time as the coordinate but use (\ref{logdensity}) as the cluster shape.

\section{Pooling all steps}

A mixture model treats steps as independent draws. Steps pooled from all traces are not: a defect that emits once cannot supply both steps of a two-step trace.

Suppose steps of well-separated defects have been removed, leaving a group of at most two defects. Defect $k$ is charged at the end of stress with probability $p_k$, independently of the other. The probabilities of zero, one and two steps are
\begin{align}
P_0&=(1-p_1)(1-p_2),\\
P_1&=p_1(1-p_2)+p_2(1-p_1),\\
P_2&=p_1p_2 .
\end{align}
Given exactly one step, its label is drawn afresh in each trace, with
\begin{equation}
w_1=\frac{p_1(1-p_2)}{P_1},\qquad w_2=\frac{p_2(1-p_1)}{P_1}.
\end{equation}
One-step traces therefore obey the mixture model exactly, and they alone are used for clustering here. This choice has a cost. A pooled step still follows a mixture, with weights proportional to $p_k$, so a pooled fit remains consistent for heights and times and uses more data. What it loses is independence between steps and the one-step weights needed below.

The two-step traces answer a different question. Multiplying the weights gives
\begin{equation}
w_1w_2P_1^2=p_1(1-p_2)\,p_2(1-p_1)=P_0P_2 .
\label{counts}
\end{equation}
Independent defects must satisfy this relation between trace counts. A single defect with two alternative emission states could also produce two clusters, but it would never give two steps in one trace without being recharged. Clusters show that there are two distributions; coincidences show that there are two charges.

\section{The clustering step}

Let $f_k(i)$ be the density of step $i$ in cluster $k$, the product of the Gaussian in $d_i$ and (\ref{logdensity}) in $u_i$. The log-likelihood contains the logarithm of a sum, which couples all parameters. For any positive $r_{ik}$ with $\sum_k r_{ik}=1$, concavity of the logarithm gives
\begin{equation}
\ln\sum_k w_kf_k(i)\ \ge\ \sum_k r_{ik}\ln\frac{w_kf_k(i)}{r_{ik}} .
\label{jensen}
\end{equation}
Equality holds when the ratio $w_kf_k(i)/r_{ik}$ is the same for all $k$, which means
\begin{equation}
r_{ik}=\frac{w_kf_k(i)}{\sum_jw_jf_j(i)} .
\end{equation}
This is the expectation step. The maximisation step holds $r_{ik}$ fixed and maximises the right side of (\ref{jensen}), summed over $i$. For the weights, a Lagrange multiplier $\lambda$ for $\sum_kw_k=1$ gives $\sum_ir_{ik}=\lambda w_k$, and summing over $k$ gives $\lambda=N$. The other conditions are
\begin{align}
0&=\sum_i r_{ik}\frac{d_i-d_k}{\sigma^2},\\
0&=\sum_i r_{ik}\left(-1+e^{u_i-\theta_k}\right).
\end{align}
The updates are therefore
\begin{equation}
w_k=\frac1N\sum_ir_{ik},\quad
d_k=\frac{\sum_ir_{ik}d_i}{\sum_ir_{ik}},\quad
\theta_k=\ln\frac{\sum_ir_{ik}e^{u_i}}{\sum_ir_{ik}} .
\label{updates}
\end{equation}
Times are averaged before the logarithm is taken, which removes the factor $e^{-\gamma}$. The same updates hold for any number of clusters. The bound touches the likelihood before each maximisation, so the likelihood cannot fall. It may still stop at a local maximum. Two starts reduce this risk without removing it:
\begin{equation}
\ln\frac{r_{i2}}{r_{i1}}=\pm\frac{d_i-\bar d}{\sigma}+\frac{t_i}{\bar t}-1 ,
\end{equation}
where $\bar d$ and $\bar t$ are sample means. One start assumes that the slower defect has the larger steps, the other the reverse. Both are unchanged by a shift of $d$ or a rescaling of $t$.

\section{A threshold without a chi-square law}

Let $l_1$ and $l_2$ be the log-likelihoods fitted with one and two clusters. The test statistic is
\begin{equation}
L=2(l_2-l_1),
\end{equation}
with $l_2$ the better result of 200 EM steps from each start. Two clusters have five parameters ($w_2$, two heights, two times) and one cluster has two. The naive threshold is the 95\% point of chi-square with three degrees of freedom, 7.81. Its derivation needs a unique parameter point that represents the null hypothesis. Here one defect is represented by $w_2=0$ with any $d_2,\tau_2$, or by coincident clusters with any $w_2$, so the derivation does not apply.

The opening symmetry supplies a replacement. Shifting $d$ and rescaling $t$ leave $L$ unchanged, so for one defect its distribution cannot depend on $d_1$ or $\tau_1$. With $\sigma$ known it depends on $N$ alone, and can be simulated with $d_1=0$, $\tau_1=1$.

With 300 simulated sets at each size, the 5\% thresholds are 5.9, 7.0, 7.1 and 6.1 for $N=50$, 100, 200 and 346. The lack of a steady trend is plausibly sampling scatter: if the tail falls roughly as $e^{-L/2}$, each threshold is uncertain by about 0.5. All four lie below 7.81, so the chi-square value would be somewhat too strict for this statistic at these sizes. The thresholds belong to this fitting procedure: additional starts or further EM steps can raise $L$ but never lower it. Measured and simulated sets must therefore be fitted in the same way.

\section{How much one step tells}

To find the constants in (\ref{form}), use $z=(d-w_1d_1-w_2d_2)/\sigma$ and $x=t/\bar\tau$. Cluster $k$ then has mean height $a_k$ and mean time $1+b_k$, where
\begin{equation}
a_1=-w_2\delta,\quad a_2=w_1\delta,\quad
b_1=-w_2\varepsilon,\quad b_2=w_1\varepsilon .
\end{equation}
The weighted means of $a$ and $b$ vanish. The second moments are
\begin{equation}
\sum_kw_ka_k^2=(w_1w_2^2+w_2w_1^2)\delta^2=v\delta^2,
\end{equation}
and likewise $\sum_kw_ka_kb_k=v\delta\varepsilon$ and $\sum_kw_kb_k^2=v\varepsilon^2$.

A single cluster with mean height $m$ and mean time $s$ has expected negative log-likelihood $\langle(z-m)^2\rangle/2+\ln s+\langle x\rangle/s$ plus a constant. It is smallest at $m=\langle z\rangle=0$ and $s=\langle x\rangle=1$. Call this best cluster $f_0$, and the pair $g$. The two factors of $f_k/f_0$ are, to second order,
\begin{align}
e^{a z-a^2/2}&=1+az+\tfrac12a^2(z^2-1)+\cdots,\\
\frac{e^{bx/(1+b)}}{1+b}&=1+b(x-1)+b^2\left(1-2x+\tfrac12x^2\right)+\cdots .
\end{align}
Multiplying them and averaging over clusters removes the first-order terms. With $\ell(x)=1-2x+x^2/2$,
\begin{equation}
h\equiv\frac{g}{f_0}-1\simeq
v\left[\frac{\delta^2}{2}(z^2-1)+\delta\varepsilon\,z(x-1)+\varepsilon^2\ell(x)\right].
\label{h}
\end{equation}
Since $g$ and $f_0$ are both normalised, $\langle h\rangle_0=0$, where the average is over $f_0$. Hence
\begin{equation}
K=\langle(1+h)\ln(1+h)\rangle_0
=\langle h+\tfrac12h^2+\cdots\rangle_0\simeq\tfrac12\langle h^2\rangle_0 .
\end{equation}
Using $\langle z^4\rangle_0=3$ and $\langle x^n\rangle_0=n!$, the squares average to
\begin{align}
\langle(z^2-1)^2\rangle_0&=3-2+1=2,\\
\langle z^2(x-1)^2\rangle_0&=1\times1=1,\\
\langle\ell^2\rangle_0&=1+8+6-4+2-12=1 .
\end{align}
Cross terms containing one factor $z(x-1)$ are odd in $z$ and vanish; the remaining one vanishes because $\langle z^2-1\rangle_0=0$. Therefore
\begin{equation}
K\simeq\frac{v^2}{2}\left(\frac{\delta^4}{2}+\delta^2\varepsilon^2+\varepsilon^4\right).
\label{law}
\end{equation}
Halving both small separations at fixed weights divides $K$ by 16, and so requires about 16 times as many steps. A test by quadrature with $w_2=0.4$ and non-zero separations of magnitude 0.05, taken singly and together, agreed with (\ref{law}) within 3\%.

For larger separations an exact decomposition is more useful. Writing $g/f_0=(f_k/f_0)(g/f_k)$ inside each cluster's average,
\begin{equation}
K=\sum_kw_k\!\int\! f_k\ln\frac{f_k}{f_0}
-\underbrace{\sum_kw_k\!\int\! f_k\ln\frac{f_k}{g}}_{I} .
\end{equation}
The first integral is $a_k^2/2+b_k-\ln(1+b_k)$, and the $b_k$ average to zero, so
\begin{equation}
K=\frac{v\delta^2}{2}-\sum_kw_k\ln(1+b_k)-I .
\label{exact}
\end{equation}
Here $I$ is the information that one step carries about its own label. When the clusters no longer overlap, $g=w_kf_k$ within cluster $k$, and $I$ reaches the label entropy $H=-\sum_kw_k\ln w_k$. The gain then grows as $\delta^2$, not $\delta^4$.

\section{From information to number of steps}

The mean of $L$ for a true pair follows by comparing each fit with its ideal parameters. The ideal descriptions differ by $2NK$. Fitting five parameters of a correct, identifiable model adds 5 at large $N$: the gain is a quadratic form in the score with the inverse of its covariance, whose mean is the number of parameters.

Fitting the single cluster also gains, and this must be subtracted. The height contributes $N\bar z^2$, with mean $\langle z^2\rangle=1+v\delta^2$. The time contributes $2N(\bar x-1-\ln\bar x)\simeq N(\bar x-1)^2$, with mean
\begin{equation}
\langle x^2\rangle-1=2\sum_kw_k(1+b_k)^2-1=1+2v\varepsilon^2 .
\end{equation}
Thus
\begin{equation}
\langle L\rangle\simeq2NK+3-v(\delta^2+2\varepsilon^2).
\label{meanL}
\end{equation}
Setting $\langle L\rangle$ equal to the threshold $c$ estimates the number of steps for about half power:
\begin{equation}
N_{1/2}\simeq\frac{c-3+v(\delta^2+2\varepsilon^2)}{2K}.
\label{half}
\end{equation}
This treats the mean as the median and uses a large-$N$ result, so it is a planning estimate.

\section{A pair half hidden in noise}

Take simulated defects with heights 2.0 and 2.2 mV, noise 0.2 mV, emission times 0.4 and 1.0 s, and charging probabilities 0.4 and 0.3. The one-step probabilities are $0.4\times0.7=0.28$ and $0.3\times0.6=0.18$, so $w_1=0.28/0.46=0.609$, $w_2=0.391$ and $v=0.238$. The mean time is 0.635 s, giving $\delta=1.00$ and $\varepsilon=0.6/0.635=0.945$.

Equation (\ref{law}) gives $K=0.062$, while quadrature gives 0.045. The small-separation law is 39\% too high relative to quadrature, because neither separation is small. Halving both separations here reduces $K$ by a factor of 13, not 16. In (\ref{exact}) the first two terms are 0.119 and 0.103, so $I=0.222-0.045=0.178$ before rounding of the terms. The label entropy is 0.669, so a step carries about 27\% of the information needed to label it.

This limits assignment however many steps are collected. Even with the true parameters, choosing the more probable defect mislabels 23.9\% of steps; calling every step defect 1 would mislabel 39.1\%. Two defects can be established as a population while many individual steps remain ambiguous.

For detection, (\ref{half}) with the threshold 7.02 found at $N=100$ gives
\begin{equation}
N_{1/2}\simeq\frac{7.02-2.34}{2\times0.0448}\simeq52 .
\end{equation}
Simulation at $N=52$ with that threshold gives 46\% power. Using the threshold for each size, 150 simulated data sets give a power of 45\% at $N=50$, 70\% at 100 and 97\% at 200. The first two values have a sampling error of about 4 percentage points, besides the error from the thresholds. Since 46\% of traces have one step, 200 such steps need about 435 traces. With these charging probabilities a two-step trace has probability 0.12 and appears within 24 traces with 95\% probability, so coincidences reveal two charges much sooner. The clustering is needed to separate the two distributions, and for detection when $p_1p_2$ is small.

One series of 800 traces gave 361, 346 and 93 traces with zero, one and two steps. Its $L$ is 27.3, and none of 300 simulated single-defect sets reached it. The quoted $p=1/301=0.0033$ is the resolution of that simulation. For pairs with $N=346$, the simulated mean of $L$ is $31.9\pm1.1$, against 33.3 from (\ref{meanL}).

The fitted parameters need more caution than the verdict. Heights of 1.99 and 2.16 mV and times of 0.34 and 0.99 s are near the input, but the weights are 0.43 and 0.57 instead of 0.61 and 0.39. The fit has the wrong defect in the majority. The updates (\ref{updates}) force $\sum_kw_kd_k$ and $\sum_kw_k\tau_k$ to equal the sample means, so an error in weight can be traded against errors in the centres. Over repeated sets of this size, the central 68\% of fitted times is 0.34--0.47 s for the fast defect and 0.87--1.22 s for the slow one.

The coincidence relation (\ref{counts}), with fitted weights, gives
\begin{equation}
\frac{n_0n_2}{w_1w_2n_1^2}
=\frac{361\times93}{0.426\times0.574\times346^2}=1.15 .
\end{equation}
Counting statistics alone give a relative uncertainty of $(1/361+1/93+4/346)^{1/2}=0.16$, so independent charging is compatible with the data.

\section{When the noise is not known}

If $\sigma$ must be fitted, a single cluster can widen its variance by the factor $1+v\delta^2$. To leading order this reproduces the first term of (\ref{h}), and $\delta^4/2$ disappears from (\ref{law}). Defects differing in height alone then give no signal at this order. In the example $K$ falls from 0.045 to 0.033.

The same algebra exposes a danger in assuming $\sigma$. One defect whose true noise exceeds the assumed value by $\sqrt{1+v\delta^2}-1=11.3\%$ has the height variance of the pair. At $N=346$ the nominal 5\% test then reports two defects in 75\% of simulated single-defect sets. An excess of 3\% already gives 13\%. The noise should be measured on step-free parts of the traces, with the same averaging as the steps.

\section{Beside a real transistor}

The numbers are rough values for negative-bias stress of a thin-oxide Si/SiO$_2$ pMOSFET at 398 K. For a 100 nm by 100 nm gate and 2.2 nm oxide, one charge spread as a sheet at the interface shifts the threshold by 1.0 mV. The assumed steps are twice that, which is reasonable where current flows unevenly through the channel. The emission times were deliberately placed close together; defects in real oxides spread over many decades.

The assumption of common, known noise can seriously damage the test, for the reason just given. It is also strained by early steps: 2.5\% of fast emissions have fewer than ten preceding samples at 1 ms spacing, so their heights are noisier. Several other neglected effects are small in this example. A window from 1 ms to 10 s loses 0.25\% of fast emissions at its start and 0.005\% of slow ones at its end. About 0.14\% of two-step traces have both steps within 1 ms. A drift of 0.5 K changes $\tau$ by 2.2\% for an assumed activation energy of 0.6 eV, small beside the ratio 2.5 between the two times. The same drift also moves the threshold voltage itself, by about 0.4 mV at a typical 0.7 to 0.8 mV/K. That is twice the noise, so the drift is harmless only if it is slow compared with the interval over which each step height is measured.

Capture during recovery affects both tests, and clustering more. With an assumed capture time of 1000 s, at most 16 captures are expected in 800 traces, against 96 true two-step traces, so the coincidence count changes little. But a defect that is empty when recovery begins can capture and then emit, giving a one-step trace at a time spread over the whole 10 s window, far out in the exponential tail. For a single defect with $\tau=0.635$ s and about 346 one-step traces in 800, roughly four such late steps occur. If they are kept, the nominal 5\% test reports two defects in about three quarters of simulated sets. Capture produces a step of opposite sign, and every trace showing one must be rejected; with that rejection the rate returns to about 5\%. With much faster capture, two steps in a trace would no longer prove two defects. Mutual electrostatic influence is another departure: a charged neighbour may change a defect's step height or emission time. One-step traces avoid much of this within the pair, since just one member was charged when recovery began. The printed values are collected in the numerical output.

\section*{Computed values}
\begin{verbatim}
Input amplitudes: 2.00, 2.20 mV; noise 0.20 mV
Input emission times: 0.40, 1.00 s
Input charging probabilities: 0.40, 0.30
Gate 100 x 100 nm, oxide 2.2 nm, 398 K
Charge-sheet step, for scale: 1.02 mV
Traces: 800; total recovery time 2.22 h
Mean, variance of ln(t/tau): -0.5772, 1.6449
One-step weights w1, w2: 0.6087, 0.3913
Separations delta, eps: 1.000, 0.945; v = 0.2382
KL per step, quadrature: 0.04479 nat
KL per step, small-separation law: 0.06217 nat
KL per step if sigma is fitted: 0.03252 nat
KL ratio, full to half separations: 12.97
Misassigned single steps: 23.9 %
Traces with 0, 1, 2 steps: 361, 346, 93
Fitted weights: 0.426, 0.574
Fitted amplitudes: 1.985, 2.161 mV
Fitted emission times: 0.341, 0.991 s
EM minus direct maximum, log-likelihood: 1.6e-09 nat
n0 n2 / (w1 w2 n1^2), fitted weights: 1.15
Observed L after 200 EM steps: 27.27; p-value 0.0033
Chi-square 95 % point, 3 degrees: 7.81
N = 50: 5 % threshold 5.94, power 45 %
N = 100: 5 % threshold 7.02, power 70 %
N = 200: 5 % threshold 7.07, power 97 %
N = 346: 5 % threshold 6.13, power 100 %
Mean L at N = 346: simulated 31.9 +- 1.1, predicted 33.3
Estimated half-power N: 52; simulated power there 46 %
Central 68 % of fits, defect 1: 1.97 to 2.02 mV, 0.34 to 0.47 s
Central 68 % of fits, defect 2: 2.16 to 2.25 mV, 0.87 to 1.22 s
Noise error that mimics the pair: 11.3 %
False splits, noise 3 % above assumed: 13 %
False splits, noise at mimic error: 75 %
False gain of two Gaussians in ln t: 52.0 (BIC penalty 17.5)
Time window: 1 ms to 10 s
Lost before window, fast defect: 0.25 %
Lost after window, slow defect: 0.0045 %
Two-step traces merged within 1 ms: 0.14 %
Fast steps with under 10 earlier samples: 2.5 %
Emission-time change for 0.5 K at 0.6 eV: 2.2 %
Recapture within window, capture time 1000 s: 1.0 %
Expected true two-step traces: 96; recaptures at most 16
\end{verbatim}
